**Silicon doping of GaAs: activated silane, supply-limited disilane**

The program solves diffusion and decomposition of silane and disilane in a stagnant, non-isothermal film above a GaAs wafer. The realised fraction of the supply limit is η = 1 − x(wafer)/x(inlet), where x is the parent's mole fraction, and Da is the film's diffusion resistance times the conversion rate near the wafer. It asserts that Da/(1+Da) ≤ η ≤ min(1, Da), that the silicon flux obeys the conservation law, and that η agrees within 0.1 % with a separate shooting integration. It also asserts the closed forms for film resistance and doping density, the thin-zone estimate of Da (within 15 %), silane's apparent barrier at three temperatures (within 0.06 eV) and the disilane yield formula (within 8 %). From 875 to 1025 K the output shows silane doping rising 60-fold and disilane doping 1.7-fold. Silane with its barrier kept but its prefactor raised 1000 times rises only 1.16-fold, so the size of Da decides, not the absence of a barrier. Rate constants and diffusivities are rough model values, and the output shows that a small wall reaction probability, 10⁻⁵, more than doubles silane doping at 925 K.

## Verification by program

```python
"""Silicon doping of GaAs from silane and disilane in vapour-phase epitaxy.

Result under test: a parent gas diffuses through a film of resistance R and
must decompose before its silicon can stick. The supplied fraction is
    eta = 1 - x(wall)/x(edge),   Da/(1+Da) <= eta <= min(1, Da),
where Da = integral of k*c*r dz (+ R*c_wall*k_wall for wall decomposition).
Small Da gives activated doping; large Da gives supply-limited doping, whose
temperature dependence cancels against that of the gallium supply.

Symbols: z distance from wafer (cm), T temperature (K), c gas density (cm^-3),
D diffusivity (cm^2/s), k decomposition rate (1/s), r resistance from z to the
outer edge, x mole fraction. Disilane yields one reactive Si and one silane.
Rate constants and diffusivities are rough effective values near 760 Torr.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

KB_EV = const.k / const.e
PRESSURE_TORR = 760.0
PRESSURE = PRESSURE_TORR * const.torr
T_EDGE = 300.0
T_REF = 300.0
N_EXP = 1.7                      # D grows as T**N_EXP
DELTA = 0.7                      # film thickness, cm
CELLS = 4000
D_REF = {"silane": 0.65, "disilane": 0.50, "TMGa": 0.40, "reactive": 0.60}
KINETICS = {"silane": (5e13, 2.4), "disilane": (1.5e15, 2.2)}  # 1/s, eV
X_IN = {"silane": 2e-8, "disilane": 4e-9, "TMGa": 1e-4}
LATTICE_NM = 0.5653
N_III = 4 / (LATTICE_NM * 1e-7) ** 3   # gallium sites per cm^3
TEMPS = (875.0, 925.0, 975.0, 1025.0)


def density(T):
    return PRESSURE / (const.k * T) * 1e-6


def cD(T, d_ref, n=N_EXP):
    return density(T) * d_ref * (T / T_REF) ** n


def rate(T, kin):
    return kin[0] * np.exp(-kin[1] / (KB_EV * T))


def resistance(T_z, Ts, delta, d_ref, n=N_EXP):
    """Closed-form resistance from the plane at temperature T_z to the edge."""
    p = 2 - n
    return (delta * T_REF ** (n - 1) * (T_z ** p - T_EDGE ** p)
            / (density(T_REF) * d_ref * p * (Ts - T_EDGE)))


def damkohler(gas, Ts, delta=DELTA, kin=None):
    kin = kin or KINETICS[gas]

    def integrand(u):
        T = Ts - (Ts - T_EDGE) * u
        return (delta * rate(T, kin) * density(T)
                * resistance(T, Ts, delta, D_REF[gas]))
    return (quad(integrand, 0, 0.3, epsrel=1e-9)[0]
            + quad(integrand, 0.3, 1, epsrel=1e-9)[0])


def zone_width(gas, Ts, delta=DELTA):
    return KB_EV * Ts**2 * delta / (KINETICS[gas][1] * (Ts - T_EDGE))


def solve_species(Ts, delta, d_ref, sink, source, edge,
                  absorbing=False, wall=0.0, n=N_EXP):
    """Finite-volume steady profile and flux into the wafer."""
    h = delta / CELLS
    T_mid = Ts - (Ts - T_EDGE) * (np.arange(CELLS) + 0.5) / CELLS
    g = cD(T_mid, d_ref, n) / h
    volume = np.full(CELLS, h)
    volume[0] = h / 2
    ab = np.zeros((3, CELLS))
    ab[0, 1:] = g[:-1]
    ab[2, :-1] = g[:-1]
    ab[1] = -g - volume * sink
    ab[1, 1:] -= g[:-1]
    ab[1, 0] -= wall
    rhs = -volume * source
    rhs[-1] -= g[-1] * edge
    if absorbing:
        ab[0, 1], ab[1, 0], rhs[0] = 0.0, g[0], 0.0
    x = solve_banded((1, 1), ab, rhs)
    flux = g[0] * x[1] + volume[0] * source[0] if absorbing else wall * x[0]
    return x, flux


def supply(gas, Ts, delta=DELTA, kin=None, capture=1.0, wall_prob=0.0,
           d_product=D_REF["reactive"], n_product=N_EXP):
    """Silicon flux per unit inlet fraction, and wall fractions of parents."""
    T = Ts - (Ts - T_EDGE) * np.arange(CELLS) / CELLS
    c, zero = density(T), np.zeros(CELLS)
    k_parent = c * rate(T, kin or KINETICS[gas])
    if gas == "silane":
        speed = 100 * np.sqrt(8 * const.k * Ts
                              / (np.pi * 32.12 * const.atomic_mass))
        wall = density(Ts) * wall_prob * speed / 4
        xa, direct = solve_species(Ts, delta, D_REF[gas], capture * k_parent,
                                   zero, 1.0, wall=wall)
        source, xs0 = capture * k_parent * xa, 0.0
        extra_da = resistance(Ts, Ts, delta, D_REF[gas]) * wall
    else:
        xa, direct = solve_species(Ts, delta, D_REF[gas], k_parent, zero, 1.0)
        k_sil = c * rate(T, KINETICS["silane"]) * capture
        xs, _ = solve_species(Ts, delta, D_REF["silane"], k_sil,
                              (2 - capture) * k_parent * xa, 0.0)
        source = capture * k_parent * xa + k_sil * xs
        xs0, extra_da = xs[0], 0.0
    _, flux = solve_species(Ts, delta, d_product, zero, source, 0.0,
                            absorbing=True, n=n_product)
    total = flux + direct
    return {"flux": total, "xa0": xa[0], "xs0": xs0, "extra_da": extra_da,
            "yield": total * resistance(Ts, Ts, delta, D_REF[gas])}


def gallium_flux(Ts, delta=DELTA):
    zero = np.zeros(CELLS)
    return X_IN["TMGa"] * solve_species(Ts, delta, D_REF["TMGa"], zero, zero,
                                        1.0, absorbing=True)[1]


def doping(gas, Ts, delta=DELTA, **options):
    flux = X_IN[gas] * supply(gas, Ts, delta, **options)["flux"]
    return N_III * flux / gallium_flux(Ts, delta)


def apparent_barrier(gas, Ts, **options):
    lo, hi = Ts - 3, Ts + 3
    change = np.log(doping(gas, hi, **options) / doping(gas, lo, **options))
    return change / (1 / (KB_EV * lo) - 1 / (KB_EV * hi))


def shooting_eta(gas, Ts):
    """Independent road: integrate outward from a closed wall."""
    def rhs(u, y):
        T = Ts - (Ts - T_EDGE) * u
        scale = cD(Ts, D_REF[gas]) / DELTA
        return [y[1] * scale * DELTA / cD(T, D_REF[gas]),
                DELTA * density(T) * rate(T, KINETICS[gas]) * y[0] / scale]
    sol = solve_ivp(rhs, (0, 1), [1.0, 0.0], rtol=1e-9, atol=1e-11)
    return 1 - 1 / sol.y[0, -1]


# Tests over the whole temperature range
results = {}
for Ts in TEMPS:
    R_ga = resistance(Ts, Ts, DELTA, D_REF["TMGa"])
    assert abs(gallium_flux(Ts) * R_ga / X_IN["TMGa"] - 1) < 1e-5
    for gas in KINETICS:
        s = supply(gas, Ts)
        eta, da = 1 - s["xa0"], damkohler(gas, Ts)
        assert abs(shooting_eta(gas, Ts) / eta - 1) < 1e-3
        assert da / (1 + da) * (1 - 1e-4) <= eta <= min(1, da) * (1 + 1e-4)
        sharp = (resistance(Ts, Ts, DELTA, D_REF[gas]) * density(Ts)
                 * rate(Ts, KINETICS[gas]) * zone_width(gas, Ts))
        assert abs(sharp / da - 1) < 0.15   # first order in zone width
        if gas == "silane":
            conserved = eta
        else:
            conserved = 2 * eta - D_REF["silane"] / D_REF[gas] * s["xs0"]
            da_s = damkohler("silane", Ts)
            estimate = eta * (1 + da_s / (1 + da_s))
            assert abs(estimate / s["yield"] - 1) < 0.08
        assert abs(s["yield"] / conserved - 1) < 1e-3
        formula = (N_III * D_REF[gas] / D_REF["TMGa"]
                   * X_IN[gas] / X_IN["TMGa"] * conserved)
        N = doping(gas, Ts)
        assert abs(N / formula - 1) < 1e-3
        results[gas, Ts] = (da, eta, s["yield"], N, apparent_barrier(gas, Ts),
                            sharp)

# The product's diffusivity must not matter
other = supply("silane", 925.0, d_product=1.8)["yield"]
assert abs(other / results["silane", 925.0][2] - 1) < 1e-3

# Wall decomposition obeys the same conservation law and bounds
wall_case = supply("silane", 925.0, wall_prob=1e-5)
da_wall = damkohler("silane", 925.0) + wall_case["extra_da"]
assert abs(wall_case["yield"] / (1 - wall_case["xa0"]) - 1) < 1e-3
assert da_wall / (1 + da_wall) * 0.9999 <= wall_case["yield"] <= da_wall * 1.0001

# Apparent barrier of silane against the reaction-zone formula
barrier_formula = {}
for Ts in TEMPS[:3]:
    p = 2 - N_EXP
    m = (1 - 2 * Ts / (Ts - T_EDGE)
         + p * Ts**p / (Ts**p - T_EDGE**p))
    da, eta = results["silane", Ts][:2]
    barrier_formula[Ts] = (1 - eta) * (KINETICS["silane"][1] + m * KB_EV * Ts)
    assert abs(barrier_formula[Ts] - results["silane", Ts][4]) < 0.06

lo, hi = TEMPS[0], TEMPS[-1]


def rise(gas, **options):
    return doping(gas, hi, **options) / doping(gas, lo, **options)


rise_silane, rise_disilane = rise("silane"), rise("disilane")
fast_kin = (1000 * KINETICS["silane"][0], KINETICS["silane"][1])
rise_fast = rise("silane", kin=fast_kin)
assert rise_silane > 20 and rise_disilane < 2.5
assert rise_fast < 1.5           # same barrier, larger Da: activation hidden

thick = {g: doping(g, 925.0, delta=1.0) / doping(g, 925.0) for g in KINETICS}
assert thick["silane"] > 1.7 and thick["disilane"] < 1.2
cross = {g: brentq(lambda T: np.log(damkohler(g, T)), 700, 1300)
         for g in KINETICS}


def soret_factor(Ts, alpha):
    """Supply with thermal diffusion divided by supply without it."""
    def f(u):
        T = Ts - (Ts - T_EDGE) * u
        return (T / T_EDGE) ** alpha / cD(T, 1.0)
    return resistance(Ts, Ts, 1.0, 1.0) / quad(f, 0, 1)[0]


ALPHA_SI, ALPHA_GA = 0.3, 0.5
soret = {T: soret_factor(T, ALPHA_SI) / soret_factor(T, ALPHA_GA)
         for T in (lo, hi)}
exponent = {T: resistance(T, T, 1, 1) / resistance(T, T, 1, 1, n=1.75)
            for T in (lo, hi)}
product_n = supply("silane", 925.0, n_product=1.8)["yield"]

print(f"Pressure {PRESSURE_TORR:.0f} Torr; film {DELTA} cm; edge {T_EDGE:.0f} K")
print(f"Diffusivity exponent {N_EXP}; Ga site density {N_III:.3e} cm^-3")
for name, value in D_REF.items():
    print(f"D at 300 K, {name}: {value:.2f} cm^2/s")
for name, value in X_IN.items():
    print(f"Inlet mole fraction, {name}: {value:.1e}")
for gas, (A, E) in KINETICS.items():
    print(f"{gas}: prefactor {A:.1e} 1/s, barrier {E:.1f} eV")
for Ts in TEMPS:
    growth = gallium_flux(Ts) / N_III * 3600 * 1e4
    print(f"Growth rate at {Ts:.0f} K: {growth:.2f} um/h")
for gas in KINETICS:
    for Ts in TEMPS:
        da, eta, y, N, ea, sharp = results[gas, Ts]
        print(f"{gas} {Ts:.0f} K: k={rate(Ts, KINETICS[gas]):.3g} 1/s, "
              f"Da={da:.4f}, thin-zone Da={sharp:.4f}")
        print(f"  eta={eta:.4f}, Si yield={y:.4f}, N={N:.3e} cm^-3, "
              f"E_app={ea:.3f} eV")
for Ts, value in barrier_formula.items():
    print(f"Silane E_app from formula at {Ts:.0f} K: {value:.3f} eV")
for gas in KINETICS:
    print(f"{gas}: zone width at 925 K {10 * zone_width(gas, 925.0):.3f} mm; "
          f"Da=1 at {cross[gas]:.0f} K")
print(f"Doping rise {lo:.0f} to {hi:.0f} K: silane x{rise_silane:.1f}, "
      f"disilane x{rise_disilane:.2f}")
print(f"Silane with 1000x prefactor, same barrier: rise x{rise_fast:.3f}")
print(f"Film 0.7 to 1.0 cm at 925 K: silane x{thick['silane']:.2f}, "
      f"disilane x{thick['disilane']:.3f}")
print(f"Capture fraction 0.5: rise silane x{rise('silane', capture=0.5):.1f}, "
      f"disilane x{rise('disilane', capture=0.5):.2f}")
print(f"Thermal diffusion (factors {ALPHA_SI}, {ALPHA_GA}): N ratio drift "
      f"{100 * (soret[hi] / soret[lo] - 1):+.2f} % over range")
print(f"Si exponent 1.75, Ga 1.70: N ratio drift "
      f"{100 * (exponent[hi] / exponent[lo] - 1):+.2f} % over range")
print(f"Product exponent 1.8: silane N at 925 K changes "
      f"{100 * (product_n / results['silane', 925.0][2] - 1):+.2f} %")
print(f"Silane wall reaction probability 1e-5 at 925 K: N changes "
      f"{100 * (wall_case['yield'] / results['silane', 925.0][2] - 1):+.1f} %")
print("PASS")
```

Output:

```
Pressure 760 Torr; film 0.7 cm; edge 300 K
Diffusivity exponent 1.7; Ga site density 2.214e+22 cm^-3
D at 300 K, silane: 0.65 cm^2/s
D at 300 K, disilane: 0.50 cm^2/s
D at 300 K, TMGa: 0.40 cm^2/s
D at 300 K, reactive: 0.60 cm^2/s
Inlet mole fraction, silane: 2.0e-08
Inlet mole fraction, disilane: 4.0e-09
Inlet mole fraction, TMGa: 1.0e-04
silane: prefactor 5.0e+13 1/s, barrier 2.4 eV
disilane: prefactor 1.5e+15 1/s, barrier 2.2 eV
Growth rate at 875 K: 3.45 um/h
Growth rate at 925 K: 3.53 um/h
Growth rate at 975 K: 3.62 um/h
Growth rate at 1025 K: 3.70 um/h
silane 875 K: k=0.751 1/s, Da=0.0057, thin-zone Da=0.0061
  eta=0.0057, Si yield=0.0057, N=4.107e+16 cm^-3, E_app=2.313 eV
silane 925 K: k=4.2 1/s, Da=0.0304, thin-zone Da=0.0324
  eta=0.0295, Si yield=0.0295, N=2.124e+17 cm^-3, E_app=2.257 eV
silane 975 K: k=19.6 1/s, Da=0.1355, thin-zone Da=0.1448
  eta=0.1196, Si yield=0.1196, N=8.604e+17 cm^-3, E_app=2.049 eV
silane 1025 K: k=79.2 1/s, Da=0.5216, thin-zone Da=0.5587
  eta=0.3447, Si yield=0.3447, N=2.480e+18 cm^-3, E_app=1.534 eV
disilane 875 K: k=320 1/s, Da=3.4461, thin-zone Da=3.6889
  eta=0.7849, Si yield=0.7893, N=8.739e+17 cm^-3, E_app=0.497 eV
disilane 925 K: k=1.55e+03 1/s, Da=15.8076, thin-zone Da=16.9571
  eta=0.9534, Si yield=0.9811, N=1.086e+18 cm^-3, E_app=0.188 eV
disilane 975 K: k=6.37e+03 1/s, Da=61.9593, thin-zone Da=66.6084
  eta=0.9936, Si yield=1.1114, N=1.230e+18 cm^-3, E_app=0.243 eV
disilane 1025 K: k=2.29e+04 1/s, Da=212.3375, thin-zone Da=228.7720
  eta=0.9997, Si yield=1.3430, N=1.487e+18 cm^-3, E_app=0.396 eV
Silane E_app from formula at 875 K: 2.315 eV
Silane E_app from formula at 925 K: 2.259 eV
Silane E_app from formula at 975 K: 2.048 eV
silane: zone width at 925 K 0.344 mm; Da=1 at 1051 K
disilane: zone width at 925 K 0.375 mm; Da=1 at 838 K
Doping rise 875 to 1025 K: silane x60.4, disilane x1.70
Silane with 1000x prefactor, same barrier: rise x1.160
Film 0.7 to 1.0 cm at 925 K: silane x1.98, disilane x1.058
Capture fraction 0.5: rise silane x72.5, disilane x2.05
Thermal diffusion (factors 0.3, 0.5): N ratio drift +2.02 % over range
Si exponent 1.75, Ga 1.70: N ratio drift +0.44 % over range
Product exponent 1.8: silane N at 925 K changes +0.17 %
Silane wall reaction probability 1e-5 at 925 K: N changes +134.3 %
PASS
```
